\section{Definitions and conventions}

Consider $N$ electrons in a volume $V$, with density $n=N/V$ and a uniform neutralising background. The state is a single determinant of plane waves at zero temperature, with equal numbers of both spins. Every wave vector with $k<k_F$ is occupied once per spin. This is a Hartree--Fock fluid: correlation is left out, and so are Hartree--Fock states that break translational or spin symmetry. Gaussian units are used, with $e^2/r$ as the repulsion of two electrons. The average electrostatic potential, which the background cancels, is the zero of energy.

In a large volume $\sum_{\mathbf k}\to V\int d^3k/(2\pi)^3$, so two spins in a sphere of radius $k_F$ give
\begin{equation}
n=2\,\frac{1}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}.
\label{density}
\end{equation}

Three exchange quantities must be kept apart.

\textit{The self-energy} $\Sigma(k)$ is the eigenvalue of the Fock exchange operator $\hat K$ for a plane wave $\varphi_{\mathbf k}=V^{-1/2}e^{i\mathbf k\cdot\mathbf r}$. Exchange couples electrons of the same spin, so
\begin{align}
(\hat K\varphi_{\mathbf k})(\mathbf r)
&=-\sum_{k'<k_F}\varphi_{\mathbf k'}(\mathbf r)\int d^3r'\,
\varphi^*_{\mathbf k'}(\mathbf r')\frac{e^2}{|\mathbf r-\mathbf r'|}\varphi_{\mathbf k}(\mathbf r')\nonumber\\
&=-\frac1V\sum_{k'<k_F}\left[\int d^3r'\,
e^{i(\mathbf k-\mathbf k')\cdot(\mathbf r'-\mathbf r)}\frac{e^2}{|\mathbf r'-\mathbf r|}\right]\varphi_{\mathbf k}(\mathbf r).
\end{align}
The bracket is the Fourier transform of the Coulomb interaction, $4\pi e^2/|\mathbf k-\mathbf k'|^2$. Therefore
\begin{equation}
\Sigma(k)=-\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\,\frac{4\pi e^2}{|\mathbf k-\mathbf k'|^2}.
\label{sigma}
\end{equation}

\textit{Slater's potential} replaces the orbital-dependent exchange operator by its average over the occupied orbitals, weighted with their densities at the point $\mathbf r$:
\begin{equation}
V_S(\mathbf r)=\frac{\sum_i\varphi_i^*(\mathbf r)(\hat K\varphi_i)(\mathbf r)}{\sum_i|\varphi_i(\mathbf r)|^2}.
\label{slaterdef}
\end{equation}
Each plane wave has the same density $1/V$ everywhere. The weights are equal, and $V_S=\langle\Sigma\rangle$, the plain average over the Fermi sea.

\textit{The Kohn--Sham exchange potential} is the functional derivative $v_x(\mathbf r)=\delta E_x/\delta n(\mathbf r)$. In a uniform gas it is a constant. A uniform density change $\delta n$ then changes the exchange energy by $v_xV\,\delta n$. With $E_x=Vn\varepsilon_x(n)$, where $\varepsilon_x$ is the exchange energy per electron,
\begin{equation}
v_x=\frac{d(n\varepsilon_x)}{dn}.
\label{ksdef}
\end{equation}

The results are
\begin{equation}
V_S=\langle\Sigma\rangle=-\frac{3e^2k_F}{2\pi},\qquad
v_x=\Sigma(k_F)=-\frac{e^2k_F}{\pi},\qquad \frac{V_S}{v_x}=\frac32 .
\label{result}
\end{equation}
In atomic units these are $-3k_F/(2\pi)$ and $-k_F/\pi$. Both are correct values of the quantities they define.

\section{What happens: exchange measures depth in the Fermi sea}

Place the origin of the integral (\ref{sigma}) at $\mathbf k$ by setting $\mathbf q=\mathbf k'-\mathbf k$. The volume element $q^2\,dq\,d\Omega$ cancels the Coulomb factor $1/q^2$. In each direction the radial integral is then the length $\ell$ of the straight path from $\mathbf k$ to the Fermi surface:
\begin{equation}
\Sigma(k)=-\frac{4\pi e^2}{8\pi^3}\int d\Omega\int_0^{\ell}dq
=-\frac{e^2}{2\pi^2}\int d\Omega\,\ell
=-\frac{2e^2}{\pi}L(k),
\label{distance}
\end{equation}
where $L(k)=\int d\Omega\,\ell/(4\pi)$ is the distance to the Fermi surface averaged over all directions. A state deep in the sea has occupied states around it on every side and gains more exchange energy than a state at the edge.

\subsection{The value at the surface}

Let $\mu$ be the cosine of the angle between $\mathbf q$ and $\mathbf k$. The path ends where $|\mathbf k+\mathbf q|=k_F$, that is, where $q^2+2kq\mu+k^2-k_F^2=0$. The non-negative root is
\begin{equation}
\ell=-k\mu+\sqrt{k_F^2-k^2(1-\mu^2)} .
\label{ell}
\end{equation}
At $k=k_F$ this is $\ell=k_F(|\mu|-\mu)$. It vanishes for the outward half of the directions and equals $2k_F|\mu|$ for the inward half. Directions are uniformly distributed in $\mu$, with weight $d\mu/2$, so
\begin{equation}
L(k_F)=\frac12\int_{-1}^{0}2k_F|\mu|\,d\mu=\frac{k_F}{2},
\qquad \Sigma(k_F)=-\frac{e^2k_F}{\pi}.
\label{surface}
\end{equation}
At the centre every path has length $k_F$. Hence $\Sigma(0)=-2e^2k_F/\pi$, twice the surface value.

\subsection{The average over the sea}

The average of $L$ runs over starting points and over directions, and the two may be taken in either order. Fix a direction and cut the sphere into parallel chords. On a chord of length $c$, the distance $s$ to the exit takes every value from $0$ to $c$, which contributes $\int_0^c s\,ds=c^2/2$. A chord that passes the centre at distance $b$ has $c=2\sqrt{k_F^2-b^2}$, so $c^2/2=2(k_F^2-b^2)$. Chords between $b$ and $b+db$ cover a cross-section $2\pi b\,db$. Dividing by the volume of the sphere gives
\begin{equation}
\langle L\rangle=\frac{3}{4\pi k_F^3}\int_0^{k_F}2\pi b\;2(k_F^2-b^2)\,db
=\frac{3}{4\pi k_F^3}\,4\pi\left(\frac{k_F^4}{2}-\frac{k_F^4}{4}\right)=\frac{3k_F}{4}.
\label{average}
\end{equation}
All directions give the same number, so this is the full average, and $\langle\Sigma\rangle=-(2e^2/\pi)(3k_F/4)=-3e^2k_F/(2\pi)$. The factor $3/2$ is the ratio of two mean distances, $3k_F/4$ for the sea and $k_F/2$ for its surface.

\subsection{The self-energy between centre and surface}

The term $-k\mu$ in (\ref{ell}) is odd and drops out of the angular average. With $x=k/k_F$ and $a^2=1-x^2$,
\begin{align}
\frac{L}{k_F}&=\int_0^1\sqrt{a^2+x^2\mu^2}\,d\mu\nonumber\\
&=\frac12\left[\mu\sqrt{a^2+x^2\mu^2}+\frac{a^2}{x}\,\mathrm{arsinh}\frac{x\mu}{a}\right]_0^1
=\frac12\left[1+\frac{1-x^2}{x}\,\mathrm{arsinh}\frac{x}{a}\right],
\end{align}
because $a^2+x^2=1$. For the same reason $\mathrm{arsinh}(x/a)=\ln[(x+1)/a]$, and $a^2=(1-x)(1+x)$ turns this into $\frac12\ln[(1+x)/(1-x)]$. Therefore
\begin{equation}
\Sigma(k)=-\frac{e^2k_F}{\pi}\left[1+\frac{1-x^2}{2x}\ln\frac{1+x}{1-x}\right],\qquad 0<x<1 .
\label{closed}
\end{equation}
The integrand $\sqrt{1-x^2(1-\mu^2)}$ falls as $x$ grows for every $\mu<1$, so $\Sigma$ rises steadily from centre to surface. Every interior state lies below $\Sigma(k_F)$, and the average must lie below it too.

\section{Why the Kohn--Sham potential takes the surface value}

\subsection{The cost of changing an occupation}

Let $f_{\mathbf k}$ be the occupation of $\mathbf k$ for each spin. Each same-spin pair contributes once to the exchange energy. The factor $1/2$ against double counting cancels the factor 2 for spin:
\begin{equation}
E_x=-\frac1V\sum_{\mathbf k,\mathbf k'}f_{\mathbf k}f_{\mathbf k'}\frac{4\pi e^2}{|\mathbf k-\mathbf k'|^2}
=\sum_{\mathbf k}f_{\mathbf k}\Sigma(k).
\label{quadratic}
\end{equation}
Since $N=2\sum_{\mathbf k}f_{\mathbf k}$, the energy per electron is half the average self-energy:
\begin{equation}
\varepsilon_x=\tfrac12\langle\Sigma\rangle=-\frac{3e^2k_F}{4\pi}.
\label{eps}
\end{equation}

Now change the occupations by small amounts $\delta f_{\mathbf k}$, equal for both spins. Either factor in (\ref{quadratic}) can vary, which gives a factor 2:
\begin{equation}
\delta E_x=\sum_{\mathbf k}2\,\delta f_{\mathbf k}\,\Sigma(k),\qquad
\delta N=\sum_{\mathbf k}2\,\delta f_{\mathbf k}.
\label{change}
\end{equation}
The exchange energy per added electron is thus an average of $\Sigma$ over the places where the electrons are added. Two choices matter here.

\textit{Scale all occupations evenly.} With $\delta f_{\mathbf k}=\eta f_{\mathbf k}$ the ratio $\delta E_x/\delta N$ is $\langle\Sigma\rangle=2\varepsilon_x$, which is Slater's potential. For $\eta<0$ this describes a sea thinned by the same fraction at every depth. For $\eta>0$ it would need occupations above one, which the Pauli principle forbids.

\textit{Move the Fermi surface.} Here $\delta f_{\mathbf k}$ is confined to a thin layer at $k_F$, and $\delta E_x/\delta N=\Sigma(k_F)$. This is how the density of the Fermi-sphere ground state changes, and it is the change meant by the derivative in (\ref{ksdef}). Hence $v_x=\Sigma(k_F)$.

The energy formula confirms this. By (\ref{density}) and (\ref{eps}), $\varepsilon_x\propto k_F\propto n^{1/3}$, so $n\varepsilon_x\propto n^{4/3}$ and
\begin{equation}
v_x=\frac{d(n\varepsilon_x)}{dn}=\frac43\,\varepsilon_x=-\frac{e^2k_F}{\pi}.
\label{fourthirds}
\end{equation}
The ratio is therefore $2\varepsilon_x/(\tfrac43\varepsilon_x)=3/2$.

\subsection{The same difference in real space}

In terms of the one-particle density matrix $\gamma$, summed over spin, the exchange energy per volume is
\begin{equation}
n\varepsilon_x=-\frac{e^2}{4}\int d^3r\,\frac{|\gamma(r)|^2}{r}.
\end{equation}
The prefactor is $\frac12$ for pair counting, times 2 spins, times $(\frac12)^2$ because each spin carries $\gamma/2$. For the filled sphere $\gamma(r)=n\,g(k_Fr)$ with a fixed function $g$. Substituting $\mathbf s=k_F\mathbf r$ gives $n\varepsilon_x=n^2J$ with $J\propto k_F^{-2}\propto n^{-2/3}$, and so
\begin{equation}
v_x=2nJ+n^2\frac{dJ}{dn}=2nJ-\frac23\,nJ=V_S-\frac13V_S,
\label{response}
\end{equation}
where $2nJ=2\varepsilon_x=V_S$. The first term is the change in energy when $\gamma$ grows in strength but keeps its shape, which is the even scaling above. The second term arises because $\gamma$ contracts as $k_F$ grows, compared with a $\gamma$ of fixed shape: the volume it covers shrinks as $k_F^{-3}$ while the typical $1/r$ grows only as $k_F$, which together give $J\propto k_F^{-2}$. This response is positive, $+e^2k_F/(2\pi)$, and Slater's average does not contain it.

\subsection{The chemical potential}

The kinetic energy per volume is $\tau=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac{\hbar^2k^2}{2m}=\frac{\hbar^2k_F^5}{10\pi^2m}$. From (\ref{density}), $dn/dk_F=k_F^2/\pi^2$. The chemical potential $\mu_{\rm HF}$ of the Hartree--Fock fluid is therefore
\begin{equation}
\mu_{\rm HF}=\frac{d\tau/dk_F}{dn/dk_F}+v_x
=\frac{\hbar^2k_F^4/(2\pi^2m)}{k_F^2/\pi^2}+v_x
=\frac{\hbar^2k_F^2}{2m}-\frac{e^2k_F}{\pi}.
\label{mu}
\end{equation}
This is also the highest occupied level in the constant potential $v_x$. If $V_S$ is used instead, the highest level lies below the derivative of the total energy by $e^2k_F/(2\pi)$.

\section{How large the difference is}

Take a model gas with $n=0.05$~\AA$^{-3}$. Equation (\ref{density}) gives $k_F=(3\pi^2n)^{1/3}=1.1397$~\AA$^{-1}$. With $e^2=14.400$~eV\,\AA,
\begin{equation}
\frac{e^2k_F}{\pi}=\frac{14.400\times1.1397}{\pi}\ \text{eV}=5.224\ \text{eV}.
\end{equation}
The two potentials are
\begin{align}
v_x&=-5.224\ \text{eV}=-8.370\times10^{-19}\ \text{J},\\
V_S&=-\tfrac32\times5.224\ \text{eV}=-7.836\ \text{eV}=-12.55\times10^{-19}\ \text{J}.
\end{align}
The exchange energy per electron is half of $V_S$, $\varepsilon_x=-3.918$~eV.

The depth dependence behind these numbers is strong. At $k_F/2$ the mean distance to the surface is $0.912\,k_F$, so $\Sigma=-2\times0.912\times5.224$~eV $=-9.53$~eV. Near the centre $\Sigma=-10.45$~eV, and at the surface it is $-5.22$~eV.

The accompanying numerical check computes exchange energies in real space from $\gamma$ and changes the occupations in three ways. The energy per added electron is $-7.836$~eV for even scaling, $-5.224$~eV for a moved Fermi surface and $-9.528$~eV for a thin shell at $k_F/2$. These agree with the momentum-space values of $\langle\Sigma\rangle$, $\Sigma(k_F)$ and $\Sigma(k_F/2)$ within the tolerances of the tests.

For the chemical potential, $\hbar^2/(2m)=3.810$~eV\,\AA$^2$ gives a kinetic energy of $3.810\times1.1397^2$~eV $=4.949$~eV at $k_F$. Then
\begin{equation}
\mu_{\rm HF}=4.949-5.224=-0.275\ \text{eV},
\end{equation}
and the derivative of the total energy, taken by finite differences, gives the same value. With $V_S$ the level would be $4.949-7.836=-2.887$~eV, too low by $2.612$~eV relative to this derivative. These are values for the Hartree--Fock fluid, and correlation would shift the chemical potential further.

\section{When the ratio is not 3/2}

\textit{Screened interactions.} Replace $e^2/r$ by $e^2e^{-\kappa r}/r$ with a fixed $\kappa$. The Fourier transform becomes $4\pi e^2/(q^2+\kappa^2)$. The quadratic form of (\ref{quadratic}), the relation $\varepsilon_x=\frac12\langle\Sigma\rangle$ and the variation (\ref{change}) need no more than a pair energy that depends on $|\mathbf k-\mathbf k'|$, so Slater's potential is still $2\varepsilon_x$ and the Kohn--Sham potential is still $\Sigma(k_F)=d(n\varepsilon_x)/dn$. Their ratio is
\begin{equation}
\frac{V_S}{v_x}=\frac{2\varepsilon_x}{\varepsilon_x+n\,d\varepsilon_x/dn}
=\frac{2}{1+d\ln|\varepsilon_x|/d\ln n}.
\label{general}
\end{equation}
For the bare Coulomb interaction the logarithmic derivative is $1/3$, which gives $3/2$. For $\kappa\gg k_F$, the momentum transfers inside the sphere, at most $2k_F$, are negligible beside $\kappa$. The self-energy becomes the constant $-(4\pi e^2/\kappa^2)(n/2)$, and the ratio tends to 1. The computed ratio is $1.163$ at $\kappa=k_F$ and $1.015$ at $\kappa=5k_F$. The factor $3/2$ thus belongs to the unscreened $1/r$ form, for which $\varepsilon_x\propto n^{1/3}$. A screened interaction still makes $\Sigma$ depend on $k$, but in these examples more weakly, and the ratio is smaller. It should not be carried over to a screened exchange term.

\textit{Two electrons in one orbital.} Let two electrons of opposite spin share the orbital $\varphi$, so that $n=2|\varphi|^2$. Each spin has a single orbital, and (\ref{slaterdef}) gives
\begin{equation}
V_S(\mathbf r)=-\int d^3r'\frac{e^2|\varphi(\mathbf r')|^2}{|\mathbf r-\mathbf r'|}
=-\frac12\int d^3r'\frac{e^2n(\mathbf r')}{|\mathbf r-\mathbf r'|}.
\end{equation}
The exchange energy is $-\frac14\iint e^2n(\mathbf r)n(\mathbf r')/|\mathbf r-\mathbf r'|$. Its derivative with respect to $n(\mathbf r)$, with the constant chosen so that $v_x$ vanishes far away, is the same function. The ratio is 1, because an average over one orbital has no spread. The value $3/2$ belongs to the uniform gas and to approximations built on it.

\section{What to do about it}

\textit{Match the potential to the energy.} In the local density approximation the uniform-gas result is applied at each point, with $k_F(\mathbf r)=[3\pi^2n(\mathbf r)]^{1/3}$. The family of potentials with a parameter $\alpha$,
\begin{equation}
v_\alpha(\mathbf r)=-\alpha\,\frac{3e^2}{2\pi}\,k_F(\mathbf r),
\end{equation}
contains Slater's choice at $\alpha=1$ and the Kohn--Sham choice at $\alpha=2/3$. If the energy contains $\int n\varepsilon_x(n)\,d^3r$ with (\ref{eps}), the potential that makes it stationary is its derivative, $\alpha=2/3$. Orbitals obtained with $\alpha=1$ do not in general minimise that energy. When reading a program's input or output, check which $\alpha$ is meant by ``Slater exchange''.

\textit{Know when the difference matters.} In the uniform gas the excess $V_S-v_x=-e^2k_F/(2\pi)$ is a constant. It shifts all levels and leaves the orbitals and the density unchanged. In an atom, molecule or solid treated locally it varies in space and exerts the extra force
\begin{equation}
-\nabla\left(-\frac{e^2k_F(\mathbf r)}{2\pi}\right)=\frac{e^2}{2\pi}\nabla k_F(\mathbf r),
\end{equation}
which points towards higher density. The local Slater potential therefore pulls electrons into regions that are already dense more strongly than the local Kohn--Sham potential does.

\textit{Convert with the right factor.} In the uniform gas, the exchange energy per electron is $\frac12V_S$ or $\frac34v_x$. Multiplying either potential by the number of electrons counts too much: $NV_S$ is twice the exchange energy, and $Nv_x$ is $4/3$ of it.

\textit{Do not read either constant as a band structure.} A constant potential leaves the occupied band at its free-electron width, here $4.949$~eV. The Fock self-energy widens it by $\Sigma(k_F)-\Sigma(0)=e^2k_F/\pi$, here $5.224$~eV. Near the surface, with $\delta=1-x\ll1$, the bracket in (\ref{closed}) is $1+\delta\ln(2/\delta)$ to leading order, so
\begin{equation}
\frac{d\Sigma}{dk}\simeq\frac{e^2}{\pi}\left(\ln\frac{2}{\delta}-1\right),
\end{equation}
which diverges at $k_F$. This singular slope belongs to unscreened Hartree--Fock exchange. The Kohn--Sham constant reproduces the Hartree--Fock level at $k_F$, and with it the chemical potential (\ref{mu}), but not the dispersion below it.

\section*{Output of the numerical check}
Only the program's output is given here, without the listing.
\begin{verbatim}
e^2 = 14.39965 eV angstrom
hbar^2/(2m) = 3.80998 eV angstrom^2
density n = 0.050 angstrom^-3
Fermi wave number kF = 1.13972 angstrom^-1
unit e^2 kF/pi = 5.2239 eV
mean distance to surface, k=kF/2: 0.9120 kF
mean distance to surface, k=kF: 0.5000 kF
mean distance, sea average: 0.7500 kF
Sigma near centre (k=0.001 kF) = -10.4479 eV
Sigma(kF/2) = -9.5283 eV
Sigma(kF) by quadrature = -5.2239 eV
sea average of Sigma by quadrature = -7.8359 eV
Slater formula V_S = -7.8359 eV = -12.5545 e-19 J
Kohn-Sham formula v_x = -5.2239 eV = -8.3697 e-19 J
eps_x from real space = -3.9180 eV per electron
Exchange energy per added electron, from real space:
  all occupations scaled evenly: -7.8359 eV
  Fermi surface moved: -5.2239 eV
  thin shell at kF/2: -9.5276 eV
ratio even/surface = 1.50000
kinetic energy at kF = 4.9490 eV
chemical potential from total energy = -0.2749 eV
Fermi level with v_x = -0.2750 eV
Fermi level with V_S = -2.8869 eV
Slater level minus Kohn-Sham level = -2.6120 eV
ratio average/surface, kappa = 1 kF: 1.1631
ratio average/surface, kappa = 5 kF: 1.0149
checks complete
\end{verbatim}
